# Zener tunnelling in a two-band Dirac model from the Landau-Zener problem: test program

```python
"""Zener tunnelling in a two-band Dirac model under a uniform force.

Result under test: P = exp(-pi D^2 / (hbar v F)), the probability that an
electron swept from p = -infinity to +infinity passes from the lower to the
upper band of H0(p) = v p sigma_z + D sigma_x when the potential -F x acts.
D: half-gap (eV), v: Dirac velocity (nm/fs), F: force (eV/nm).
Scaled quantities: tau = t sqrt(v F/hbar), delta = D/sqrt(hbar v F),
nu = delta^2/2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp

HBAR = constants.hbar / constants.e * 1e15  # eV fs
SZ = np.array([[1, 0], [0, -1]], dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)


def zener_formula(D, v, F):
    return np.exp(-np.pi * D**2 / (HBAR * v * F))


def simulated_probability(D, v, F, tau_end):
    """Integrate the Schroedinger equation in physical units, band to band."""
    t_end = tau_end * np.sqrt(HBAR / (v * F))

    def hamiltonian(t):
        return v * F * t * SZ + D * SX

    def rhs(t, psi):
        e = v * F * t
        return np.array([e * psi[0] + D * psi[1],
                         D * psi[0] - e * psi[1]]) / (1j * HBAR)

    lower = np.linalg.eigh(hamiltonian(-t_end))[1][:, 0]
    upper = np.linalg.eigh(hamiltonian(t_end))[1][:, 1]
    sol = solve_ivp(rhs, (-t_end, t_end), lower, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    return abs(np.vdot(upper, sol.y[:, -1]))**2


def edge_amplitude(delta, tau_end):
    return delta / (4 * tau_end**3)


# Contour integrals I(q) = int dk k^q exp(-i (k - 2 tau)^2 / 4)
ROT = np.exp(-1j * np.pi / 4)
R = np.linspace(-30, 30, 60001)
DR = R[1] - R[0]


def log_cut_down(k):
    """Logarithm with its cut on the negative imaginary axis."""
    return np.log(-1j * k) + 1j * np.pi / 2


def original_contour(q, tau):
    k = 1j + ROT * R  # passes above the origin
    f = np.exp(q * log_cut_down(k) - 1j * (k - 2 * tau)**2 / 4)
    return ROT * np.sum(f) * DR


def shifted_line(q, tau):
    k = 2 * tau + ROT * R
    return ROT * np.sum(np.exp(q * log_cut_down(k) - R**2 / 4)) * DR


def cut_loop(nu, tau):
    """Part picked up around the cut when tau < 0, for q = i nu."""
    s = np.linspace(-45, np.log(2 * abs(tau)), 200001)
    y = np.exp(s)
    f = np.exp(s * (1 + 1j * nu) + 1j * y**2 / 4 + y * tau - 1j * tau**2)
    jump = np.exp(-1.5 * np.pi * nu) - np.exp(0.5 * np.pi * nu)
    return 1j * jump * np.sum(f) * (s[1] - s[0])


def packet_probability(delta, p_start):
    """Wave packet under -x (hbar = v = F = 1), split-operator evolution."""
    n, box, dt = 1024, 80.0, 0.005
    x = np.fft.fftfreq(n) * box
    p = 2 * np.pi * np.fft.fftfreq(n, d=box / n)
    energy = np.sqrt(p**2 + delta**2)
    angle = np.arctan2(delta, p)
    lower = np.array([-np.sin(angle / 2), np.cos(angle / 2)])
    upper = np.array([np.cos(angle / 2), np.sin(angle / 2)])
    psi_p = np.exp(-(p - p_start)**2) * lower
    psi_p = psi_p / np.sqrt(np.sum(abs(psi_p)**2))
    psi = np.fft.ifft(psi_p, axis=1)
    half_kick = np.exp(0.5j * x * dt)
    c, s = np.cos(energy * dt), np.sin(energy * dt) / energy
    for _ in range(int(round(2 * abs(p_start) / dt))):
        up, down = np.fft.fft(psi * half_kick, axis=1)
        new = np.array([(c - 1j * s * p) * up - 1j * s * delta * down,
                        (c + 1j * s * p) * down - 1j * s * delta * up])
        psi = np.fft.ifft(new, axis=1) * half_kick
    final = np.fft.fft(psi, axis=1)
    mean_p = np.sum(p * np.sum(abs(final)**2, axis=0))
    return np.sum(abs(np.sum(upper * final, axis=0))**2), mean_p


# Worked example: round model parameters
D, v, F = 0.05, 0.5, 0.01
delta = D / np.sqrt(HBAR * v * F)
nu = delta**2 / 2
P = zener_formula(D, v, F)
print(f"half-gap D = {D:.3f} eV")
print(f"velocity v = {v:.3f} nm/fs")
print(f"force F = {F:.4f} eV/nm")
print(f"hbar = {HBAR:.6f} eV fs")
print(f"hbar v = {HBAR * v:.6f} eV nm")
print(f"hbar v F = {HBAR * v * F:.6e} eV^2")
print(f"delta = {delta:.5f} (dimensionless)")
print(f"delta^2 = {delta**2:.5f} (dimensionless)")
print(f"Landau-Zener rate 2 v F = {2 * v * F:.5f} eV/fs")
print(f"time scale sqrt(hbar/(v F)) = {np.sqrt(HBAR / (v * F)):.4f} fs")
print(f"forbidden width 2 D/F = {2 * D / F:.3f} nm")
print(f"exponent pi delta^2 = {np.pi * delta**2:.5f} (dimensionless)")
print(f"P from formula = {P:.6f} (probability)")

# The contour solution obeys the scaled Schroedinger equation
def contour_state(tau):
    A = original_contour(1j * nu - 1, tau) * np.exp(1j * tau**2)
    B = -original_contour(1j * nu, tau) / delta
    return np.array([np.exp(-0.5j * tau**2) * A, np.exp(0.5j * tau**2) * B])


def scaled_rhs(tau, y):
    return -1j * np.array([tau * y[0] + delta * y[1],
                           delta * y[0] - tau * y[1]])


sol = solve_ivp(scaled_rhs, (-3, 3), contour_state(-3.0), method="DOP853",
                rtol=1e-11, atol=1e-12)
ode_gap = np.max(abs(sol.y[:, -1] - contour_state(3.0)))
assert ode_gap < 1e-7
print(f"contour solution against integration: {ode_gap:.1e} (difference)")

# Moving the contour, and the limits of both components
q = 1j * nu
gap_plus = abs(original_contour(q, 3.0) - shifted_line(q, 3.0))
gap_minus = abs(original_contour(q, -3.0) - shifted_line(q, -3.0)
                - cut_loop(nu, -3.0))
assert gap_plus < 1e-6 and gap_minus < 1e-6
far = 1.0e4
loop_bound = (np.exp(np.pi * nu / 2) - np.exp(-1.5 * np.pi * nu)) / far
assert abs(cut_loop(nu, -far)) < loop_bound
late_B = abs(shifted_line(q, far)) / delta
late_A = abs(shifted_line(q - 1, far))
early_B = abs(shifted_line(q, -far) + cut_loop(nu, -far)) / delta
assert abs(late_B - 2 * np.sqrt(np.pi) / delta) < 1e-3
assert late_A < 2 * np.sqrt(np.pi) / (np.sqrt(2) * far)
assert abs((early_B / late_B)**2 - P) < 1e-4
print(f"|B| at tau = +{far:.0f}: {late_B:.5f} (unnormalized)")
print(f"|A| at tau = +{far:.0f}: {late_A:.2e} (unnormalized)")
print(f"|B| at tau = -{far:.0f}: {early_B:.5f} (unnormalized)")
print(f"ratio of |B|^2, early/late = {(early_B / late_B)**2:.6f}")

# Direct evolution for different gaps, velocities and forces
print("D (eV), v (nm/fs), F (eV/nm): P simulated, P formula")
cases = [(D, v, F), (D, v, F / 2), (D, v, 2 * F),
         (0.03, v, F), (D, 2 * v, F), (0.08, 0.7, 0.03)]
for Dc, vc, Fc in cases:
    simulated = simulated_probability(Dc, vc, Fc, 20.0)
    expected = zener_formula(Dc, vc, Fc)
    dc = Dc / np.sqrt(HBAR * vc * Fc)
    assert abs(simulated - expected) < 2 * edge_amplitude(dc, 20.0) + 1e-6
    print(f"  {Dc:.3f}, {vc:.2f}, {Fc:.4f}: {simulated:.6f}, {expected:.6f}")

# Sweeps of finite length
print("sweep end tau_m: P simulated, error, error bound 2 epsilon")
for tau_end in (5.0, 10.0, 20.0):
    simulated = simulated_probability(D, v, F, tau_end)
    bound = 2 * edge_amplitude(delta, tau_end)
    assert abs(simulated - P) < bound + 1e-6
    print(f"  {tau_end:.0f}: {simulated:.6f}, {simulated - P:+.1e}, {bound:.1e}")

# Wave packet driven by the position-dependent potential itself
packet_P, mean_p = packet_probability(delta, -8.0)
assert abs(mean_p - 8.0) < 1e-4
assert abs(packet_P - P) < 2e-3  # finite sweep and finite packet width
print(f"packet mean momentum, start -8, end {mean_p:+.5f} (sqrt(hbar F/v))")
print(f"packet interband probability = {packet_P:.5f}")

# Semiclassical barrier integral
half_width = D / F
action = 2 * quad(lambda x: np.sqrt(max(D**2 - (F * x)**2, 0)) / (HBAR * v),
                  -half_width, half_width)[0]
assert abs(action - np.pi * delta**2) < 1e-6
print(f"barrier integral 2 int kappa dx = {action:.5f} (dimensionless)")
print("all good")
```

It prints:

```
half-gap D = 0.050 eV
velocity v = 0.500 nm/fs
force F = 0.0100 eV/nm
hbar = 0.658212 eV fs
hbar v = 0.329106 eV nm
hbar v F = 3.291060e-03 eV^2
delta = 0.87157 (dimensionless)
delta^2 = 0.75963 (dimensionless)
Landau-Zener rate 2 v F = 0.01000 eV/fs
time scale sqrt(hbar/(v F)) = 11.4736 fs
forbidden width 2 D/F = 10.000 nm
exponent pi delta^2 = 2.38646 (dimensionless)
P from formula = 0.091955 (probability)
contour solution against integration: 1.2e-11 (difference)
|B| at tau = +10000: 4.06727 (unnormalized)
|A| at tau = +10000: 1.77e-04 (unnormalized)
|B| at tau = -10000: 1.23324 (unnormalized)
ratio of |B|^2, early/late = 0.091936
D (eV), v (nm/fs), F (eV/nm): P simulated, P formula
  0.050, 0.50, 0.0100: 0.091986, 0.091955
  0.050, 0.50, 0.0050: 0.008445, 0.008456
  0.050, 0.50, 0.0200: 0.303241, 0.303240
  0.030, 0.50, 0.0100: 0.423521, 0.423532
  0.050, 1.00, 0.0100: 0.303241, 0.303240
  0.080, 0.70, 0.0300: 0.233505, 0.233493
sweep end tau_m: P simulated, error, error bound 2 epsilon
  5: 0.093412, +1.5e-03, 3.5e-03
  10: 0.092113, +1.6e-04, 4.4e-04
  20: 0.091986, +3.1e-05, 5.4e-05
packet mean momentum, start -8, end +8.00000 (sqrt(hbar F/v))
packet interband probability = 0.09196
barrier integral 2 int kappa dx = 2.38646 (dimensionless)
all good
```
